# Circular scattering matrices from Lorentzian random Hamiltonians with finitely many levels, part 2

A chaotic cavity has a random \(M\times M\) Hamiltonian \(H\), coupled to \(N\le M\) channels by a fixed matrix \(W\). The problem is to show that its scattering matrix

\[
S(E)=1-2\pi i\,W^\dagger\left(E-H+i\pi WW^\dagger\right)^{-1}W
\tag{1}
\]

is circular at finite \(M\). With \(K=\pi W^\dagger(E-H)^{-1}W\), also

\[
S=1-2iK(1+iK)^{-1}=(1-iK)(1+iK)^{-1}.
\tag{2}
\]

Elements of \(H\) are energies, those of \(W\) square roots of energy. The levels \(h_j\) have centre \(\varepsilon\) and width \(\lambda\):

\[
P(H)\propto\prod_{j=1}^{M}\left[\lambda^2+(h_j-\varepsilon)^2\right]^{-(\beta M+2-\beta)/2}.
\tag{3}
\]

The central spacing is \(\Delta=\pi\lambda/M\). Matched coupling means \(\pi W^\dagger W=\lambda 1\).

The symmetry classes are \(\beta=1\) (real \(H\), COE), 2 (complex, CUE) and 4 (quaternion, CSE). For \(\beta=4\), \(M\) and \(N\) count Kramers pairs. \(R\) is the transpose for \(\beta=1\) and the dual \(X^R=\Sigma X^T\Sigma^{-1}\), \(\Sigma=1\otimes\sigma_y\), for \(\beta=4\); in both, \(S=S^R\). A circular law is unchanged under \(S\to VSV^R\) (\(\beta=1,4\)) or \(S\to VSV'\) (\(\beta=2\)) for all fixed unitary \(V,V'\).

With \(B=(\varepsilon-H)/\lambda\), the unitary matrix \(U=(B-i)(B+i)^{-1}\) is circular and has size \(M\). At \(E=\varepsilon\) with matched coupling, closing its last \(M-N\) channels gives

\[
S=U_{11}-U_{12}(1+U_{22})^{-1}U_{21},
\tag{10}
\]

where block 1 is open and block 2 closed. So \(S\) is circular for \(N=M\), and for \(N=1\), \(\beta=1,2\) its phase is uniform. One level coupled with \(\pi|W|^2=\gamma\ll\lambda\) has \(S\) near 1 for most level positions.

The computed values also cover earlier checks: the Jacobian \(J\) of the map from \(H/\lambda\) to \(U\), the block formula (10), a two-level example with matched coupling, and Gaussian controls. The controls use real symmetric \(H\) with variances \(\lambda^2/M\) off the diagonal and \(2\lambda^2/M\) on it, two single-channel leads, the coupling ideal at large \(M\), and the central energy.

### Any number of open channels

Let \(V\) be a fixed unitary matrix on the open channels, and let \(G=\mathrm{diag}(V,1)\). For \(\beta=1\) and 4, replace \(U\) by \(GUG^R\). The blocks become

\[
U_{11}\to VU_{11}V^R,\quad U_{12}\to VU_{12},\quad
U_{21}\to U_{21}V^R,\quad U_{22}\to U_{22}.
\]

Insert these in (10):

\[
S\to VU_{11}V^R-VU_{12}(1+U_{22})^{-1}U_{21}V^R=VSV^R .
\]

The law of \(U\) is invariant under \(U\to GUG^R\). Hence \(S\) and \(VSV^R\) have the same law. For \(\beta=2\), use \(\mathrm{diag}(V,1)\) on the left and \(\mathrm{diag}(V',1)\) on the right. The same calculation gives \(S\to VSV'\).

In physical terms, the right-hand factor scatters the waves among the open channels before they enter the cavity, and the left-hand factor does so after they leave it. A circular \(U\) has no preferred combination of channels. Closing other channels cannot create one among those left open.

### Why the invariance fixes the law

We still have to show that no second distribution has this invariance. For \(\beta=1\), \(S\) is symmetric and unitary. Its real and imaginary parts are real symmetric, and they commute because \(S\) commutes with \(S^\dagger=S^*\). A real orthogonal \(O\) diagonalizes both, so \(S=Oe^{i\theta}O^T\) with a diagonal matrix \(\theta\). Put \(Y=Oe^{i\theta/2}\). Then \(S=YY^T\).

For \(\beta=4\), the matrices \((S+S^\dagger)/2\) and \((S-S^\dagger)/2i\) are Hermitian, self-dual and commuting. A symplectic matrix diagonalizes both, with one value for each Kramers pair. The same construction gives \(S=YY^R\).

Let \(f\) be any bounded continuous function of \(S\). Since \(\langle f(S)\rangle=\langle f(VSV^R)\rangle\) for each \(V\), we may average the right-hand side over \(V\) with the invariant (Haar) measure \(dV\) of the unitary group, normalized to one:

\[
\langle f(S)\rangle
=\left\langle\int dV\,f\!\left(VY(VY)^R\right)\right\rangle
=\int dV\,f(VV^R).
\tag{11}
\]

The last step uses the invariance of \(dV\) under \(V\to VY^{-1}\). The result no longer refers to \(H\), to \(M\) or to the original law of \(S\). It defines the COE or the CSE. For \(\beta=2\), the corresponding step is \(\int dV\,f(VS)=\int dV\,f(V)\), which gives the CUE.

The theorem is thereby proved for every \(M\ge N\): at \(E=\varepsilon\) and with matched coupling, \(S\) is circular. No limit of large \(M\) was taken. The statement concerns one energy, and it does not give the joint law of \(S\) at several energies.

### What happens off centre or with another coupling

Let \(x=E-\varepsilon\) and \(\pi W^\dagger W=\gamma1\). The average of \(S\) can be found for all \(x\) and \(\gamma\), and it shows which conditions are necessary.

Replace \(U\) by \(zU\), with \(|z|<1\), and define

\[
B(z)=i(1+zU)(1-zU)^{-1}.
\]

For an eigenvalue \(u\) of \(U\), the imaginary part of the corresponding eigenvalue of \(B(z)\) is

\[
\mathrm{Re}\,\frac{1+zu}{1-zu}=\frac{1-|z|^2}{|1-zu|^2}>0 .
\]

The matrix \(x+\lambda B(z)+i\pi WW^\dagger\) therefore has a positive definite imaginary part. Its inverse exists, and \(S\) is analytic in \(z\).

It is also bounded. Let \(C=iK\), with \(K=\pi W^\dagger[x+\lambda B(z)]^{-1}W\). Inversion makes the imaginary part negative, so \(C+C^\dagger\ge0\). For any vector \(v\),

\[
\|(1+C)v\|^2-\|(1-C)v\|^2=2v^\dagger(C+C^\dagger)v\ge0 .
\]

Thus \(S=(1-C)(1+C)^{-1}\) does not increase the norm of any vector.

The average of a bounded analytic function over a circle around \(z=0\) is its value at the centre. The law of \(U\) is invariant under \(U\to e^{i\theta}U\), so we may let the radius of the circle tend to one and average over \(U\). At \(z=0\) we have \(B=i\). The energy difference \(\varepsilon-H\) is then replaced by \(i\lambda\), and

\[
\langle S\rangle
=1-\frac{2i\gamma}{x+i\lambda+i\gamma}
=\frac{x+i(\lambda-\gamma)}{x+i(\lambda+\gamma)}.
\tag{12}
\]

The right-hand side multiplies the unit matrix. A circular ensemble has \(\langle S\rangle=0\), because its law is unchanged when \(S\) is multiplied by a phase factor. In this model that requires both \(x=0\) and \(\gamma=\lambda\).

If the couplings differ, a singular-value decomposition of \(W\) defines eigenchannels with strengths \(\gamma_n\). Equation (12) holds for each with \(\gamma\to\gamma_n\), so every \(\gamma_n\) must equal \(\lambda\). If \(M<N\), at least \(N-M\) of these strengths are zero. The corresponding channels have \(S=1\) and never enter the cavity, which is why the theorem needs \(M\ge N\).

For \(\gamma\to0\), (12) gives \(\langle S\rangle\to1\), the reflection found earlier for one weakly coupled level. As a numerical test, take \(\beta=1\), \(M=4\), \(N=2\), \(x=0.5\lambda\) and \(\gamma=1.5\lambda\):

\[
\langle S_{11}\rangle=\frac{0.5-0.5i}{0.5+2.5i}=-0.154-0.231i .
\]

The average over 40000 sampled Hamiltonians was \(-0.157-0.232i\).

### Transmission between two single-channel leads

A measurable consequence follows for \(N=2\), with one channel in each lead. Let \(T=|S_{12}|^2\). For \(\beta=4\), \(T\) is half the sum of the squared moduli in the corresponding \(2\times2\) block.

We first need a fact about a uniformly distributed unit vector in \(n\) complex dimensions. Let its first component have squared modulus \(r=\cos^2\alpha\). That component runs over a circle of radius \(\cos\alpha\), and the others over a sphere of dimension \(2n-3\) and radius \(\sin\alpha\). The area element is proportional to \(\cos\alpha\sin^{2n-3}\alpha\,d\alpha\), so

\[
p(r)=(n-1)(1-r)^{n-2}.
\tag{13}
\]

For \(\beta=2\), a column of \(S\) is such a vector with \(n=2\). Hence \(T\) is uniform between 0 and 1.

For \(\beta=1\), write \(S=VV^T\) with

\[
V=e^{i\theta}\begin{pmatrix}a&b\\-b^*&a^*\end{pmatrix},\qquad |a|^2+|b|^2=1 .
\]

Then \(S_{12}=e^{2i\theta}(-ab^*+ba^*)=2ie^{2i\theta}\,\mathrm{Im}(a^*b)\). The real vector

\[
\mathbf n=\left(2\,\mathrm{Re}\,a^*b,\;2\,\mathrm{Im}\,a^*b,\;|a|^2-|b|^2\right)
\]

has unit length. Unitary changes of \((a,b)\) rotate it, so it is uniform on the sphere. Thus \(T=n_y^2\). The area element of a sphere, \(d\varphi\,d(\cos\vartheta)\) with \(y\) as polar axis, makes \(n_y\) uniform on \([-1,1]\). The probability that \(T<t\) is therefore \(\sqrt t\).

For \(\beta=4\), write \(S=A\Sigma^{-1}\) with \(A=V\Sigma V^T\). The matrix \(A\) is antisymmetric. Its first diagonal block has two nonzero elements, \(\pm A_{12}\), where the subscripts now number single rows and columns. The reflection probability is therefore \(1-T=|A_{12}|^2\).

Let \(r_1,r_2\) be the first two rows of \(V\). Then \(A_{12}=r_1\Sigma r_2^T\) is the inner product of the unit vector \(w=(r_1\Sigma)^*\) with \(r_2\). Antisymmetry gives \(r_1\Sigma r_1^T=0\), so \(w\) is orthogonal to \(r_1\). For fixed \(r_1\), the row \(r_2\) is uniform in the three-dimensional complex space orthogonal to \(r_1\), which contains \(w\). Equation (13) with \(n=3\) gives the density \(2(1-r)\) for \(r=1-T\), and hence \(2T\) for \(T\).

The three results have the common form

\[
P(T)=\frac{\beta}{2}T^{\beta/2-1},\qquad
\langle T\rangle=\frac{\beta}{\beta+2},\qquad
\langle T^2\rangle=\frac{\beta}{\beta+4}.
\tag{14}
\]

### Testing the law at small \(M\)

To test the theorem, 40000 Hamiltonians per case were drawn from the level density implied by (3), with independent random eigenvectors, and \(S\) was calculated from its definition (1). The cases were \(M=2,3,4\) for \(\beta=1\), \(M=2,4\) for \(\beta=2\), and \(M=2,3\) for \(\beta=4\).

Three laws were compared with the circular prediction: that of \(T\), that of \(T\) after \(S\to VSV^T\), and that of the phase of \(\det S\), which should be uniform. The fixed matrix was

\[
V=\frac{1}{\sqrt2}\begin{pmatrix}1&i\\i&1\end{pmatrix},
\]

multiplied by the unit matrix in spin space for \(\beta=4\). It turns total reflection, \(S=1\), into total transmission, so it is sensitive to a nonzero mean of \(S\).

The measure of disagreement was the largest difference between the sampled and predicted cumulative probabilities. It was at most 0.0078, below the limit \(2.3/\sqrt{40000}=0.0115\) set for all comparisons. With \(\gamma=3\lambda\) instead, for \(\beta=1\) and \(M=4\), the transformed \(T\) missed the circular law by 0.26. The full figures are in the numerical output.

### A model cavity with two point contacts

Consider non-interacting electrons in a cavity with time-reversal symmetry and negligible spin-orbit coupling. Then \(\beta=1\), and each spin contributes equally. The conductance at zero temperature is \(G=(2e^2/h)T\), with \(2e^2/h=77.48\ \mu\mathrm S\). Choose \(\Delta=10\ \mu\mathrm{eV}\) and \(M=20\), so that

\[
\lambda=\frac{20\times10\ \mu\mathrm{eV}}{\pi}=63.7\ \mu\mathrm{eV}.
\]

From (14), \(\langle T\rangle=1/3\) and the variance is \(1/5-1/9=4/45\). Therefore

\[
\langle G\rangle=\frac13\,\frac{2e^2}{h}=25.8\ \mu\mathrm S,\qquad
G_{\rm rms}=\sqrt{\frac{4}{45}}\,\frac{2e^2}{h}=23.1\ \mu\mathrm S,
\]

where \(G_{\rm rms}\) is the standard deviation. The fluctuation is almost as large as the mean. Small transmissions are frequent: the probability of \(T<0.01\) is \(\sqrt{0.01}=0.10\). In a sample of 8000 model cavities it was 0.104.

The choice of \(M\) does not affect these fixed-energy results. It does affect how fast \(S\) departs from the circular law as the energy moves away from \(\varepsilon\). For an offset of one spacing, \(x/\lambda=\pi/20\), and (12) with \(\gamma=\lambda\) gives

\[
|\langle S_{11}\rangle|=\frac{x}{\sqrt{x^2+4\lambda^2}}=0.078 .
\]

At fixed \(\Delta\), \(\lambda\) grows in proportion to \(M\), so this value falls roughly as \(1/M\) for large \(M\).

A coupling error of 10 percent also gives a nonzero mean. At the centre, \(\gamma=1.1\lambda\) gives \(|\langle S_{11}\rangle|=0.1/2.1=0.048\). If the contact transmission is defined as \(1-|\langle S_{11}\rangle|^2\), it is 0.998.

Temperature averages the transmission over energies within a few \(k_BT\) of the Fermi energy, which we put at \(\varepsilon\). At 10 mK, \(k_BT=0.86\ \mu\mathrm{eV}\). The energy over which the transmission varies can be estimated from the escape width. A wave tries each open channel about once in a time \(h/\Delta\), so the width is about \(N\Delta/2\pi=3.2\ \mu\mathrm{eV}\). With only two channels this estimate fixes the order of magnitude and no more. Thermal smearing is therefore not negligible.

For the same 8000 cavities, the sampled standard deviation of \(T\) fell from 0.300 at zero temperature to 0.270 at 10 mK, a reduction of 10 percent. The mean stayed at 0.331. Doubling the number of energy points from 40 to 80 changed the thermal variance by \(4\times10^{-6}\).

These parameters resemble an open quantum dot of roughly one square micrometre in a semiconductor with a light effective mass. The spacing of spin-degenerate levels in a dot of area \(A\) is \(2\pi\hbar^2/(m^*A)\), about \(7\ \mu\mathrm{eV}\) for GaAs with \(m^*=0.067\,m_e\) and three times larger for InAs. The class \(\beta=1\) also needs spin-orbit coupling that is negligible over the size of the dot. In materials where it is strong, such as InAs or InSb, the dot crosses over towards \(\beta=4\), where (14) gives \(\langle T\rangle=2/3\). The thermal reduction found here was calculated for \(M=20\) and 10 mK, and unlike the zero-temperature values it depends on \(M\). It involves energies away from \(\varepsilon\), where the theorem does not apply, and should not be carried over to a warmer dot. Real dots also have charging effects and loss of phase coherence. Both lie outside the model, and their influence on \(G_{\rm rms}\) has not been calculated here. The values of \(G\) above are predictions for the model at zero temperature, with fully open contacts and no magnetic field.

## Computed values

```
Jacobian of H -> U: ln|J| numerical, ln|J| formula (dimensionless)
  beta=1 M=3: 1.987261  1.987261
  beta=2 M=3: -10.048153  -10.048153
  beta=4 M=2: -1.311774  -1.311774
Block formula, M=5 N=2: largest deviation 2.2e-16
Hand example, (H-eps)/lam = [[0.5,1],[1,-1]], one channel on level 1
  U11=0.07692+0.61538j  U12=-0.15385+0.76923j  U22=0.30769-0.53846j
  S from definition 0.38462+0.92308j, from U 0.38462+0.92308j
Two channels, 40000 matrices per case; KS distance limit 0.0115
  beta M | <T> sample, circular | var T sample, circular | KS: T, rotated T, phase
  1 2 | 0.3319 0.3333 | 0.0887 0.0889 | 0.0051 0.0024 0.0030
  1 3 | 0.3300 0.3333 | 0.0881 0.0889 | 0.0078 0.0065 0.0056
  1 4 | 0.3354 0.3333 | 0.0891 0.0889 | 0.0052 0.0052 0.0020
  2 2 | 0.4995 0.5000 | 0.0834 0.0833 | 0.0037 0.0043 0.0054
  2 4 | 0.5004 0.5000 | 0.0833 0.0833 | 0.0027 0.0043 0.0049
  4 2 | 0.6666 0.6667 | 0.0556 0.0556 | 0.0024 0.0040 0.0046
  4 3 | 0.6675 0.6667 | 0.0556 0.0556 | 0.0037 0.0056 0.0035
Mean S11, M=4, E-eps=0.5 lam, gamma=1.5 lam: sample -0.1566-0.2323j, formula -0.1538-0.2308j
Control, gamma=3 lam: KS distance of rotated T 0.2606
Control, Gaussian H, M=2: mean S11 = -0.142-0.003j
Control, Gaussian H, M=20: mean S11 = -0.016-0.001j
Cavity: M=20, N=2, beta=1, Delta=10.0 ueV, lam=63.66 ueV
  number of cavities sampled 8000, KS distance of T 0.0132
  conductance unit 2e^2/h = 77.481 uS
  circular mean G = 0.3333 (2e^2/h) = 25.83 uS
  circular rms fluctuation of G = 0.2981 (2e^2/h) = 23.10 uS
  probability of T < 0.01: circular 0.100, sample 0.104
Effects outside the fixed-energy theorem
  temperature 10 mK, kT = 0.862 ueV, escape width N Delta/(2 pi) = 3.183 ueV
  mean T: sample at T=0 0.331, thermal 0.331
  rms T: sample at T=0 0.300, thermal 0.270
  shift of thermal var T from 40 to 80 energy nodes 3.9e-06
  |mean S| for energy offset Delta: 0.0783
  |mean S| for gamma = 1.1 lam: 0.0476, contact transmission 0.9977
```
